**Merz's law fitted to two switching times and used at a third field**

The program fits \(t=t_0e^{E_a/E}\), where \(t\) is the switching time, \(E\) the field, \(E_a\) the activation field and \(t_0\) the limiting time, to 1000 ns at 1 MV/cm and 10 ns at 2 MV/cm. It finds \(E_a=9.21\) MV/cm and \(t_0=0.1\) ns, and predicts 46.4 ns at 1.5 MV/cm. It asserts that a least-squares line in \(1/E\) gives the same constants, that a refit with a slightly changed time reproduces the weight 1/3, and that a common scale factor in the fields cancels. Random sampling gives a standard error that agrees with the first-order value of 10.6 percent to within 2 percent of that value. A root finder confirms the iterated result with series resistance, and numerical integration confirms the tunnelling exponent. Two other laws through the same points give 33.0 and 67.6 ns, so the prediction depends on the law chosen. The output also shows 16.6 ns at 85 °C, if the energy barrier and \(t_0\) stay fixed, and a range of 26.6 to 91.8 ns for grains whose fields differ by 10 percent from the nominal one.

## Program and output

```python
# Result under test: Merz's law t(E) = t0*exp(Ea/E), fitted to
#   t1 = 1000 ns at E1 = 1 MV/cm and t2 = 10 ns at E2 = 2 MV/cm,
# predicts t3 = (t1*t2**2)**(1/3), about 46 ns, at E3 = 1.5 MV/cm.
# t: switching time (ns); E: field (MV/cm); Ea: activation field (MV/cm);
# t0: limiting time (ns). Material values are rough ones for a
# hafnium-zirconium oxide film; area and series resistance are example choices.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

E1, E2, E3 = 1.0, 2.0, 1.5
t1, t2 = 1000.0, 10.0


def merz_fit(Ea_point, Eb_point, ta, tb):
    activation = np.log(ta / tb) / (1 / Ea_point - 1 / Eb_point)
    return activation, ta * np.exp(-activation / Ea_point)


def merz_time(field, activation, limit_time):
    return limit_time * np.exp(activation / field)


# Fit and prediction, checked by a least-squares line in 1/E
Ea, t0 = merz_fit(E1, E2, t1, t2)
t3 = merz_time(E3, Ea, t0)
slope, intercept = np.polyfit([1 / E1, 1 / E2], np.log([t1, t2]), 1)
assert abs(slope / Ea - 1) < 1e-10
assert abs(np.exp(intercept) / t0 - 1) < 1e-10
assert abs(merz_time(E2, Ea, t0) / t2 - 1) < 1e-10
assert abs(t3 / (t1 * t2**2) ** (1 / 3) - 1) < 1e-10
assert 45.5 < t3 < 46.5
weight = (1 / E3 - 1 / E2) / (1 / E1 - 1 / E2)
step = 1e-5
raised = merz_time(E3, *merz_fit(E1, E2, t1 * np.exp(step), t2))
assert abs(np.log(raised / t3) / step - weight) < 1e-6

# A common scale factor in the fields cancels
scaled = merz_time(0.8 * E3, *merz_fit(0.8 * E1, 0.8 * E2, t1, t2))
assert abs(scaled / t3 - 1) < 1e-10


# Other laws: ln t linear in another function u(E), same two points
def two_point_prediction(u):
    matrix = np.array([[1.0, u(E1)], [1.0, u(E2)]])
    a, b = np.linalg.solve(matrix, np.log([t1, t2]))
    return np.exp(a + b * u(E3))


t_log_linear = two_point_prediction(lambda E: E)
t_square = two_point_prediction(lambda E: 1 / E**2)
t_power = two_point_prediction(np.log)
t_linear = np.interp(E3, [E1, E2], [t1, t2])
power = np.log(t1 / t2) / np.log(E2 / E1)
E0 = np.sqrt(np.log(t1 / t2) / (1 / E1**2 - 1 / E2**2))
assert abs(t_log_linear / np.sqrt(t1 * t2) - 1) < 1e-10
assert abs(t_power / (t1 * (E1 / E3) ** power) - 1) < 1e-10
assert abs(t_square / (t2 * np.exp((E0/E3)**2 - (E0/E2)**2)) - 1) < 1e-10
assert t_square < t3 < t_power < t_log_linear < t_linear

# Error propagation: linear formula against random sampling
time_error, field_error = 0.10, 0.01
from_times = time_error * np.hypot(weight, 1 - weight)
from_fields = field_error * np.sqrt(
    (weight * Ea / E1)**2 + ((1 - weight) * Ea / E2)**2 + (Ea / E3)**2)
total_error = np.hypot(from_times, from_fields)
rng = np.random.default_rng(7)
noise = rng.standard_normal((5, 200000))
fa, fb, fc = [E * (1 + field_error * n)
              for E, n in zip((E1, E2, E3), noise[:3])]
ta = t1 * np.exp(time_error * noise[3])
tb = t2 * np.exp(time_error * noise[4])
sampled = np.std(np.log(merz_time(fc, *merz_fit(fa, fb, ta, tb))))
# 2 percent covers sampling noise and second-order terms
assert abs(sampled / total_error - 1) < 0.02

# Temperature: Ea/E read as a fixed barrier over kB*T, t0 constant
T_room, T_hot = 298.15, 358.15
kB_meV = const.k / const.e * 1e3
barrier = kB_meV * T_room * Ea / E3
t_hot = t0 * np.exp(barrier / (kB_meV * T_hot))
assert abs(t_hot / (t0 * (t3 / t0) ** (T_room / T_hot)) - 1) < 1e-10

# Series resistance: mean switching current lowers the film voltage
thickness, area, Pr, eps_r, R = 10.0, 25.0, 20.0, 30.0, 50.0
V1, V2, V3 = [0.1 * E * thickness for E in (E1, E2, E3)]
charge = 2 * Pr * area * 0.01  # pC


def film_field(voltage, time):
    return (voltage - 1e-3 * R * charge / time) / (0.1 * thickness)


F1, F2 = film_field(V1, t1), film_field(V2, t2)
Ea_R, t0_R = merz_fit(F1, F2, t1, t2)
t3_R = t3
for _ in range(50):
    t3_R = merz_time(film_field(V3, t3_R), Ea_R, t0_R)
root = brentq(lambda t: np.log(t / t0_R) - Ea_R / film_field(V3, t), 5, 500)
assert abs(t3_R / root - 1) < 1e-8
capacitance = const.epsilon_0 * eps_r * area * 1e-12 / (thickness * 1e-9)
RC = R * capacitance * 1e9
assert RC < 0.01 * t2

# Built-in field opposing the pulse, and field spread between grains
E_built = 0.1
t_built = merz_time(E3 - E_built,
                    *merz_fit(E1 - E_built, E2 - E_built, t1, t2))
t_weak, t_strong = [merz_time(f * E3, Ea, t0) for f in (0.9, 1.1)]
assert abs(t_built / t3 - 1) > 0.01  # an offset does not cancel

# Breakdown limit
E_break = 4.0
t_break = merz_time(E_break, Ea, t0)
assert E2 < E_break and t_break > t0

# Tunnelling at the highest field: WKB through a triangular barrier
phi, mass_ratio = 2.0, 0.2
field_SI = E2 * 1e8
width = phi / field_SI
assert width <= thickness * 1e-9 * (1 + 1e-12)
mass = mass_ratio * const.m_e


def kappa_nm(x_nm):
    energy = const.e * max(phi - field_SI * x_nm * 1e-9, 0.0)
    return np.sqrt(2 * mass * energy) / const.hbar * 1e-9


exponent = 4 * np.sqrt(2 * mass * phi * const.e) * width / (3 * const.hbar)
numeric = 2 * quad(kappa_nm, 0, width * 1e9)[0]
assert abs(numeric / exponent - 1) < 1e-6
density, speed = 1e23, 1e8  # cm^-3 and cm/s, generous metal values
J_leak = const.e * density * speed * np.exp(-exponent)
leak_ratio = J_leak * t2 * 1e-9 / (2 * Pr * 1e-6)
assert leak_ratio < 1e-6

print(f"Fields E1, E2, E3: {E1:.1f}, {E2:.1f}, {E3:.1f} MV/cm")
print(f"Measured times t1, t2: {t1:.0f}, {t2:.0f} ns")
print(f"ln(t1/t2): {np.log(t1 / t2):.4f}")
print(f"1/E1 - 1/E2: {1 / E1 - 1 / E2:.4f} cm/MV")
print(f"Activation field Ea: {Ea:.3f} MV/cm = {100 * Ea:.1f} MV/m")
print(f"Limiting time t0: {t0:.4f} ns")
print(f"Ea/E1, Ea/E2, Ea/E3: {Ea/E1:.3f}, {Ea/E2:.3f}, {Ea/E3:.3f}")
print(f"exp(Ea/E3): {np.exp(Ea / E3):.1f}")
print(f"Predicted t3: {t3:.2f} ns = {t3 / 1000:.4f} microseconds")
print(f"Weight w of ln t1: {weight:.4f}")
print(f"Mistake, ln t linear in E: {t_log_linear:.1f} ns")
print(f"Mistake, t linear in E: {t_linear:.1f} ns")
print(f"Law exp((E0/E)^2): E0 {E0:.3f} MV/cm, t3 {t_square:.1f} ns")
print(f"Power law: exponent {power:.3f}, t3 {t_power:.1f} ns")
print(f"Assumed time error: {100 * time_error:.0f} percent")
print(f"Assumed field error: {100 * field_error:.0f} percent")
print(f"t3 error from times: {100 * from_times:.1f} percent")
print(f"t3 error from fields: {100 * from_fields:.1f} percent")
print(f"t3 total error: {100 * total_error:.1f} percent")
print(f"t3 total error: {total_error * t3:.1f} ns")
print(f"Sampled total error: {100 * sampled:.1f} percent")
print(f"Temperatures: {T_room:.2f} and {T_hot:.2f} K")
print(f"Barrier at E3: {barrier:.1f} meV")
print(f"t3 at the higher temperature: {t_hot:.1f} ns")
print(f"Film thickness: {thickness:.0f} nm, area: {area:.0f} um2")
print(f"Voltages V1, V2, V3: {V1:.1f}, {V2:.1f}, {V3:.1f} V")
print(f"Remanent polarization: {Pr:.0f} uC/cm2")
print(f"Relative permittivity: {eps_r:.0f}, resistance: {R:.0f} ohm")
print(f"Switched charge: {charge:.1f} pC")
print(f"Mean current at E2: {charge / t2:.2f} mA")
print(f"Voltage drop at E2: {R * charge / t2:.1f} mV")
print(f"Corrected E1, E2: {F1:.4f}, {F2:.4f} MV/cm")
print(f"Refitted Ea: {Ea_R:.3f} MV/cm, t0: {t0_R:.4f} ns")
print(f"Corrected film field at V3: {film_field(V3, t3_R):.4f} MV/cm")
print(f"t3 with series resistance: {t3_R:.1f} ns")
print(f"Capacitance: {capacitance * 1e12:.3f} pF, RC: {RC:.4f} ns")
print(f"Built-in field: {E_built:.1f} MV/cm, t3: {t_built:.1f} ns")
print(f"Grain with field 10 percent lower: {t_weak:.1f} ns")
print(f"Grain with field 10 percent higher: {t_strong:.1f} ns")
print(f"Rough breakdown field: {E_break:.1f} MV/cm")
print(f"E2 over breakdown field: {E2 / E_break:.2f}")
print(f"Merz time at breakdown field: {t_break:.2f} ns")
print(f"Tunnel barrier: {phi:.1f} eV, mass ratio: {mass_ratio:.1f}")
print(f"Tunnel barrier width at E2: {width * 1e9:.1f} nm")
print(f"WKB exponent at E2: {exponent:.1f}")
print(f"Electron density: {density:.0e} cm^-3, speed: {speed:.0e} cm/s")
print(f"Tunnel current ceiling: {J_leak:.1e} A/cm2")
print(f"Leaked over switched charge at E2: {leak_ratio:.1e}")
print("every check passed")
```

Printed output:

```
Fields E1, E2, E3: 1.0, 2.0, 1.5 MV/cm
Measured times t1, t2: 1000, 10 ns
ln(t1/t2): 4.6052
1/E1 - 1/E2: 0.5000 cm/MV
Activation field Ea: 9.210 MV/cm = 921.0 MV/m
Limiting time t0: 0.1000 ns
Ea/E1, Ea/E2, Ea/E3: 9.210, 4.605, 6.140
exp(Ea/E3): 464.2
Predicted t3: 46.42 ns = 0.0464 microseconds
Weight w of ln t1: 0.3333
Mistake, ln t linear in E: 100.0 ns
Mistake, t linear in E: 505.0 ns
Law exp((E0/E)^2): E0 2.478 MV/cm, t3 33.0 ns
Power law: exponent 6.644, t3 67.6 ns
Assumed time error: 10 percent
Assumed field error: 1 percent
t3 error from times: 7.5 percent
t3 error from fields: 7.5 percent
t3 total error: 10.6 percent
t3 total error: 4.9 ns
Sampled total error: 10.6 percent
Temperatures: 298.15 and 358.15 K
Barrier at E3: 157.8 meV
t3 at the higher temperature: 16.6 ns
Film thickness: 10 nm, area: 25 um2
Voltages V1, V2, V3: 1.0, 2.0, 1.5 V
Remanent polarization: 20 uC/cm2
Relative permittivity: 30, resistance: 50 ohm
Switched charge: 10.0 pC
Mean current at E2: 1.00 mA
Voltage drop at E2: 50.0 mV
Corrected E1, E2: 0.9995, 1.9500 MV/cm
Refitted Ea: 9.443 MV/cm, t0: 0.0789 ns
Corrected film field at V3: 1.4888 MV/cm
t3 with series resistance: 44.8 ns
Capacitance: 0.664 pF, RC: 0.0332 ns
Built-in field: 0.1 MV/cm, t3: 43.9 ns
Grain with field 10 percent lower: 91.8 ns
Grain with field 10 percent higher: 26.6 ns
Rough breakdown field: 4.0 MV/cm
E2 over breakdown field: 0.50
Merz time at breakdown field: 1.00 ns
Tunnel barrier: 2.0 eV, mass ratio: 0.2
Tunnel barrier width at E2: 10.0 nm
WKB exponent at E2: 43.2
Electron density: 1e+23 cm^-3, speed: 1e+08 cm/s
Tunnel current ceiling: 2.8e-07 A/cm2
Leaked over switched charge at E2: 6.9e-11
every check passed
```
